# Capillary height limit for a wire grown from a meniscus

**Question.** A vertical nickel wire is electrodeposited upward into a liquid bridge that hangs from a circular nozzle of radius $R$. Find the relation between wire radius $r$ and gap $H$ for growth at constant radius. Show that the gap has an upper limit, and decide which wire radii are stable at a fixed gap below it.

## Premises and conventions

The coordinate $z$ points upward along the common axis of wire and nozzle. The edge of the wire, where the meniscus meets it, lies at $z=0$, and the nozzle rim lies at $z=H>0$. The meniscus is the surface of revolution with radius $\rho(z)>0$, a twice differentiable function on $0\le z\le H$. Liquid fills the inside, $\rho<\rho(z)$. A prime denotes $d/dz$.

1. The meniscus is in static equilibrium at each moment of growth, with a uniform surface tension $\gamma>0$.
2. Gravity is left out, and the pressure in the liquid equals that in the surrounding gas.
3. The meniscus is pinned at the rim, so $\rho(H)=R$. At the wire edge $\rho(0)=r$.
4. New wire surface continues along the meniscus tangent at the wire edge. The nozzle is retracted at the speed at which the edge rises, so $H$ stays fixed.

The function arccosh denotes the non-negative inverse of cosh.

## Part 1. The condition for constant wire radius

Let the wire edge rise by $d\ell$. By premise 4 the wire radius then changes by

$$dr=s\,d\ell,\qquad s=\rho'(0). \tag{1}$$

The radius therefore stays constant if and only if $s=0$: the meniscus must be tangent to the vertical wire. A positive $s$ makes the wire thicken as it grows, and a negative $s$ makes it thin.

## Part 2. The equation of the meniscus

Curvatures are counted positive where the surface bends as a sphere filled with liquid does. The meridian, a plane curve, has the curvature

$$\kappa_1=-\frac{\rho''}{(1+\rho'^2)^{3/2}}.$$

The horizontal circle through the same point has curvature $1/\rho$. The surface normal makes an angle with the horizontal whose cosine is $1/\sqrt{1+\rho'^2}$. By Meusnier's theorem the second principal curvature is

$$\kappa_2=\frac{1}{\rho\sqrt{1+\rho'^2}}.$$

The Young–Laplace law sets $\gamma(\kappa_1+\kappa_2)$ equal to the liquid pressure minus the gas pressure. Premise 2 makes this difference zero. Since $\gamma>0$, the sum of the curvatures vanishes, and multiplication by $\rho(1+\rho'^2)^{3/2}$ gives

$$\rho\rho''=1+\rho'^2. \tag{2}$$

The surface tension has dropped out.

**First integral.** Differentiation and use of (2) give

$$\frac{d}{dz}\frac{\rho}{\sqrt{1+\rho'^2}}
=\frac{\rho'\,(1+\rho'^2-\rho\rho'')}{(1+\rho'^2)^{3/2}}=0 .$$

Hence $\rho=a\sqrt{1+\rho'^2}$ with a constant $a>0$.

**Second integral.** Define $w(z)$ by $\rho'=\sinh w$. Then $\rho=a\cosh w$ and $\rho''=w'\cosh w$. Inserted in (2), these give

$$a\,w'\cosh^2 w=\cosh^2 w .$$

Because $\cosh w$ is never zero, $w'=1/a$ at every point, including a point where $\rho'=0$. With $\beta=w(0)$,

$$\rho(z)=a\cosh\!\left(\frac{z}{a}+\beta\right). \tag{3}$$

This is a catenoid. Its data at the wire edge are

$$r=a\cosh\beta,\qquad s=\sinh\beta. \tag{4}$$

## Part 3. The relation between gap and radius

For constant wire radius, $s=0$. Equation (4) then gives $\beta=0$ and $a=r$, so

$$\rho(z)=r\cosh\frac{z}{r}.$$

The rim condition $\rho(H)=R$ becomes

$$R=r\cosh\frac{H}{r}. \tag{5}$$

Since $H>0$, the hyperbolic cosine exceeds 1 and $r<R$. Inversion yields

$$\boxed{H=r\,\operatorname{arccosh}\frac{R}{r}},\qquad 0<r<R. \tag{6}$$

Conversely, for every $r$ in this interval, the gap (6) and the profile $r\cosh(z/r)$ satisfy (2), both edge conditions and tangency. Equation (6) is thus necessary and sufficient under the premises.

## Part 4. The largest gap

Set $t=H/r$. Equation (5) gives

$$\frac{r}{R}=\frac{1}{\cosh t},\qquad \frac{H}{R}=g(t)=\frac{t}{\cosh t}. \tag{7}$$

As $t$ runs from 0 to infinity, $r/R$ falls strictly from 1 to 0. Each admissible radius therefore belongs to one value of $t$. The derivative of the reduced gap is

$$g'(t)=\frac{1-t\tanh t}{\cosh t}. \tag{8}$$

For $t>0$ both factors of $t\tanh t$ are positive and strictly increasing. Their product rises from 0 without bound, so it equals 1 at one point $t_*$:

$$t_*\tanh t_*=1,\qquad t_*=\text{ }1.1997. \tag{9}$$

By (8), $g$ rises strictly for $t<t_*$ and falls strictly for $t>t_*$. The point $t_*$ is therefore the global maximum.

The values at the maximum follow from $\tanh t_*=1/t_*$ and the identity $1/\cosh^2 t=1-\tanh^2 t$:

$$\frac{r_*}{R}=\frac{\sqrt{t_*^2-1}}{t_*},\qquad
\frac{H_*}{R}=t_*\frac{r_*}{R}=\sqrt{t_*^2-1}. \tag{10}$$

Numerically, $r_*/R$ = 0.5524 and $H_*/R$ = 0.6627.

Since $g$ tends to 0 at both ends of its range, the number of solutions is settled:

- For $0<H<H_*$ there are two constant wire radii, one above $r_*$ and one below it.
- For $H=H_*$ there is one, $r=r_*$.
- For $H>H_*$ there is none.

The larger radius belongs to $t<t_*$ and the smaller one to $t>t_*$, because $r/R=1/\cosh t$ decreases with $t$.

## Part 5. How the two radii merge

Differentiate (8) once more at $t_*$. The factor $1-t\tanh t$ vanishes there, so the derivative of $1/\cosh t$ contributes nothing:

$$g''(t_*)=-\frac{1}{\cosh t_*}\left(\tanh t_*+\frac{t_*}{\cosh^2 t_*}\right).$$

The bracket equals $1/t_*+t_*(1-1/t_*^2)=t_*$. Therefore $g''(t_*)=-g(t_*)$, and near the maximum

$$\frac{H}{H_*}=1-\frac{(t-t_*)^2}{2}+O\big((t-t_*)^3\big).$$

Likewise, the derivative of $1/\cosh t$ is $-\tanh t/\cosh t$, so

$$\frac{r}{r_*}=1-\frac{t-t_*}{t_*}+O\big((t-t_*)^2\big).$$

Let $\varepsilon=1-H/H_*$ tend to zero from above. Then $t-t_*=\mp\sqrt{2\varepsilon}+O(\varepsilon)$, and

$$r_\pm=r_*\left[1\pm\frac{\sqrt{2\varepsilon}}{t_*}+O(\varepsilon)\right]. \tag{11}$$

The two radii approach each other as the square root of the remaining distance to the limit.

The response of the radius to a change of gap follows from (6) at fixed $R$:

$$\frac{dH}{dr}=\operatorname{arccosh}\frac{R}{r}-\frac{R/r}{\sqrt{(R/r)^2-1}}=t-\coth t .$$

Away from $t_*$ this gives

$$\frac{dr}{dH}=-\frac{1}{\coth t-t}. \tag{12}$$

For $t<t_*$ the denominator is positive, because $t\tanh t<1$ is equivalent to $t<\coth t$. On the branch of thick wires a wider gap thus gives a thinner wire, and the response diverges at the limit.

## Part 6. Which radius is stable during growth

Suppose that the wire radius departs from a constant solution while $H$ and $R$ stay fixed. The meniscus is then a catenoid (3) with $\beta\ne0$. Put $c=\cosh\beta$, so that $a=r/c$. Expanding the hyperbolic cosine of a sum gives the rim condition

$$R=F(r,\beta)=r\cosh\frac{cH}{r}+r\tanh\beta\,\sinh\frac{cH}{r}. \tag{13}$$

Let $r_0$ be a constant solution and $t_0=H/r_0$. At $\beta=0$ the derivative of $c$ with respect to $\beta$ is $\sinh 0=0$. Hence, at $(r_0,0)$,

$$\frac{\partial F}{\partial\beta}=r_0\sinh t_0,\qquad
\frac{\partial F}{\partial r}=\cosh t_0-t_0\sinh t_0 .$$

The first derivative is positive. The implicit function theorem therefore provides a unique nearby $\beta(r)$ with $\beta(r_0)=0$. The meniscus is taken to follow this continuous family. Since $s=\sinh\beta$ and $ds/d\beta=1$ at $\beta=0$,

$$\left.\frac{ds}{dr}\right|_{r_0}
=-\frac{\partial F/\partial r}{\partial F/\partial\beta}
=-\frac{\coth t_0-t_0}{r_0}. \tag{14}$$

Write $r=r_0+\delta$. Equation (1) becomes, to first order in $\delta$,

$$\frac{d\delta}{d\ell}=-\frac{\delta}{\Lambda},\qquad
\Lambda=\frac{r_0}{\coth t_0-t_0}. \tag{15}$$

If $t_0<t_*$, then $\Lambda>0$ and a small radius error decays by a factor $e$ over a grown length $\Lambda$. If $t_0>t_*$, then $\Lambda<0$ and the error grows by a factor $e$ over the length $|\Lambda|$. For a gap below the limit,

$$\boxed{r>r_*:\ \text{stable},\qquad r<r_*:\ \text{unstable}.}$$

## Part 7. What happens above the limit

Equation (13) also fixes the direction of the drift when $H>H_*$. Assume that $s\ge0$, hence $\beta\ge0$. Then $c\ge1$ and $\tanh\beta\ge0$, so

$$F(r,\beta)\ge r\cosh\frac{H}{r}=\frac{H}{g(H/r)}\ge\frac{H}{g(t_*)}=\frac{H}{H_*}R>R. \tag{16}$$

This contradicts the rim condition $F=R$. Any meniscus that satisfies the premises at such a gap therefore has $s<0$. By (1) the wire thins as it grows, whatever its present radius.

At $H=H_*$ the same chain holds for every $r\ne r_*$, with its second inequality strict and its last one an equality. Again $s<0$. A wire slightly thicker than $r_*$ drifts toward $r_*$, while a thinner one drifts away from it. The limiting solution is thus stable from above and unstable from below.

## Part 8. Numerical illustration: nickel wire from a micronozzle

Take a nozzle of radius $R$ = 5 µm and a gap held at $H$ = 3 µm. Equations (6) and (15) contain lengths alone, so no property of nickel or of the electrolyte is needed under the premises.

**Limit.** Equation (10) gives $H_*$ = 3.31 µm and $r_*$ = 2.76 µm. The chosen gap lies below the limit, so two constant radii exist.

**Radii.** The reduced gap is $H/R$ = 0.600. Solving $t/\cosh t=H/R$ on either side of $t_*$ and using $r=H/t$ gives:

| Branch | $t$ | $r$ (µm) | $\lvert\Lambda\rvert$ (µm) | Small radius error |
|---|---|---|---|---|
| thick wire | 0.805 | 3.73 | 5.37 | decays |
| thin wire | 1.71 | 1.76 | 2.76 | grows |

The stable nickel wire has a radius of 3.73 µm, or a diameter of 7.45 µm. Inserting this radius in (5) returns the nozzle radius of 5 µm.

**Sensitivity.** For the stable wire, (12) gives $dr/dH$ = −1.44. To first order, widening the gap by 0.1 µm changes the radius by −0.144 µm.

**A gap above the limit.** Let the gap be set to 3.5 µm instead. By (16), a meniscus with $s\ge0$ would need a rim radius of at least 5.28 µm, which exceeds the nozzle radius. No wire of constant radius can grow at this gap under the stated premises.